# Ideal cleavage energy of a silica-like film from bond counting: a program that tests the result

```python
# Result under test: ideal cleavage energy Gamma = N * D, where
#   N = broken Si-O bonds per area of crack plane, D = energy per bond.
# With N = 8 /nm^2 and D = 4.5 eV, Gamma is near 5.8 J/m^2 (both faces together).
# Supporting results: energy per face Gamma/2; mean number of bridges cut by a
# random plane = (bridge density)*(Si-Si distance)/2; stored energy of a
# film under equal-biaxial stress = (1-nu)*stress^2*thickness/E.
# Model network: Si on a diamond lattice (edge a), one O in each Si-Si bridge.
from collections import Counter
import numpy as np
from scipy import constants as const
from scipy.spatial import cKDTree

rng = np.random.default_rng(12)
EV_NM2 = const.e / const.nano**2          # one eV/nm^2 in J/m^2

# Inputs (rough typical values for dense silica, or illustrative choices)
bonds_nm2 = 8.0
bond_eV = 4.5
density_g_cm3 = 2.2
molar_mass_g = 60.08
young_Pa = 72e9
poisson = 0.17
stress_Pa = 100e6
thickness_m = 1000e-9
porosity = 0.30
restored_fraction = 0.5
strain_cost_eV = 1.0
measured_rough = 8.0                       # J/m^2, rough size only
temperature_K = 300.0

# Main estimate, and the same energy by way of moles
gamma_eV_nm2 = bonds_nm2 * bond_eV
cleavage = gamma_eV_nm2 * EV_NM2
face_energy = cleavage / 2
faraday = const.physical_constants["Faraday constant"][0]
bond_J_mol = bond_eV * faraday
bonds_mol_m2 = bonds_nm2 * 1e18 / const.N_A
assert np.isclose(cleavage, bond_J_mol * bonds_mol_m2, rtol=1e-8)
assert abs(cleavage - 5.8) < 0.05

# Network geometry from the mass density
si_nm3 = density_g_cm3 / molar_mass_g * const.N_A * 1e-21
a_nm = (8 / si_nm3) ** (1 / 3)
si_si_nm = np.sqrt(3) * a_nm / 4
bridge_nm3 = 2 * si_nm3
cut_random = bridge_nm3 * si_si_nm / 2
cut_100 = 4 / a_nm**2
cut_110 = 2 * np.sqrt(2) / a_nm**2
cut_111 = 4 / (np.sqrt(3) * a_nm**2)

# Explicit lattice, lengths in units of a
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
steps = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 4
half_box = 12
axis = np.arange(-half_box, half_box)
cells = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)
sites = (cells[:, None, :] + fcc[None, :, :]).reshape(-1, 3)
starts = np.repeat(sites, 4, axis=0)
vectors = np.tile(steps, (len(sites), 1))

# Spherical voids on a cubic grid of period 4a, for the porosity test
middle = starts + vectors / 2
from_void = (middle + 2) % 4 - 2
solid = np.sum(from_void**2, axis=1) > 1.7**2
solid_fraction = solid.mean()
disc_radius = 8.0
disc_area = np.pi * disc_radius**2


def count_cut(normal, centre):
    """Bridges per a^2 cut inside a disc: full network, network with voids."""
    height = (starts - centre) @ normal
    rise = vectors @ normal
    hit = np.flatnonzero(height * (height + rise) < 0)
    point = starts[hit] - vectors[hit] * (height[hit] / rise[hit])[:, None]
    inside = np.sum((point - centre) ** 2, axis=1) < disc_radius**2
    chosen = hit[inside]
    return len(chosen) / disc_area, solid[chosen].sum() / disc_area


def count_fixed_plane(direction, base):
    normal = np.array(direction, float)
    normal /= np.linalg.norm(normal)
    counts = []
    for _ in range(40):
        shift = rng.uniform(-1, 1, 3)
        shift -= normal * (shift @ normal)
        counts.append(count_cut(normal, np.array(base) + shift)[0])
    return np.mean(counts) / a_nm**2


counted_100 = count_fixed_plane([1, 0, 0], [1 / 8, 0, 0])
counted_110 = count_fixed_plane([1, 1, 0], [1 / 8, 1 / 8, 0])
counted_111 = count_fixed_plane([1, 1, 1], [1 / 8, 1 / 8, 1 / 8])
# Tolerance: finite disc edge, averaged over 40 disc positions
assert abs(counted_100 / cut_100 - 1) < 0.02
assert abs(counted_110 / cut_110 - 1) < 0.02
assert abs(counted_111 / cut_111 - 1) < 0.02

samples = []
for _ in range(400):
    normal = rng.normal(size=3)
    normal /= np.linalg.norm(normal)
    samples.append(count_cut(normal, rng.uniform(-2, 2, 3)))
counted_dense, counted_porous = np.mean(samples, axis=0) / a_nm**2
# Tolerances: sampling noise of 400 random planes
assert abs(counted_dense / cut_random - 1) < 0.025
assert abs(counted_porous / (solid_fraction * cut_random) - 1) < 0.05

# Energy per face from missing neighbours of a slab with two (100) faces
width, layers = 4, 5
slab_cells = np.array([[i, j, k] for i in range(width)
                       for j in range(width) for k in range(layers)])
sublattice = (slab_cells[:, None, :] + fcc[None, :, :]).reshape(-1, 3)
slab = np.vstack([sublattice, sublattice + 0.25])
slab[:, :2] %= width
tree = cKDTree(slab, boxsize=[width, width, 100])
pairs = tree.query_pairs(0.45, output_type="ndarray")
neighbours = np.bincount(pairs.ravel(), minlength=len(slab))
missing_ends = np.sum(4 - neighbours)
slab_face_eV = missing_ends * bond_eV / 2 / (2 * width**2 * a_nm**2)
assert np.isclose(slab_face_eV, cut_100 * bond_eV / 2, rtol=1e-10)

# Stored film energy, checked with the stiffness matrix and zero normal stress
stored = (1 - poisson) * stress_Pa**2 * thickness_m / young_Pa
lame = young_Pa * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young_Pa / (2 * (1 + poisson))
stiffness = lame * np.ones((3, 3)) + 2 * shear * np.eye(3)
strain = np.linalg.solve(stiffness, [stress_Pa, stress_Pa, 0.0])
stored_matrix = 0.5 * strain @ stiffness @ strain * thickness_m
assert np.isclose(stored, stored_matrix, rtol=1e-10)
needed_thickness = cleavage * young_Pa / ((1 - poisson) * stress_Pa**2)
assert np.isclose(stored_matrix * needed_thickness / thickness_m, cleavage)

# Reconstruction: are there enough Si and O ends on the same face to rejoin?
cut_bridges = 1000
oxygen_up = rng.binomial(cut_bridges, 0.5, size=2000)
pairs_up = np.minimum(oxygen_up, cut_bridges - oxygen_up)
pairs_down = np.minimum(cut_bridges - oxygen_up, oxygen_up)
available = np.mean(pairs_up + pairs_down) / cut_bridges
assert available > restored_fraction
net_bond_eV = bond_eV - restored_fraction * (bond_eV - strain_cost_eV)
reconstructed = bonds_nm2 * net_bond_eV * EV_NM2


# Water: bond inventory of (HO)3Si-O-Si(OH)3 + H2O -> 2 Si(OH)4
def inventory(edges):
    return Counter("-".join(sorted((p[:1], q[:1]))) for p, q in edges)


def hydroxyls(silicon, number):
    edges = []
    for i in range(number):
        oxygen = f"O{silicon}{i}"
        edges += [(silicon, oxygen), (oxygen, f"H{silicon}{i}")]
    return edges


dimer = hydroxyls("S1", 3) + hydroxyls("S2", 3) + [("S1", "Ob"), ("Ob", "S2")]
water = [("Ow", "Ha"), ("Ow", "Hb")]
before = inventory(dimer + water)
after = inventory(hydroxyls("S1", 4) + hydroxyls("S2", 4))
change_SiO = after["O-S"] - before["O-S"]
change_OH = after["H-O"] - before["H-O"]
assert change_SiO == 0 and change_OH == 0

porous_cut = (1 - porosity) * cut_random
thermal_eV = const.k * temperature_K / const.e

print(f"Input broken bonds: {bonds_nm2:.1f} per nm^2")
print(f"Input bond energy: {bond_eV:.2f} eV")
print(f"One eV/nm^2: {EV_NM2:.5f} J/m^2")
print(f"Cleavage energy: {gamma_eV_nm2:.1f} eV/nm^2")
print(f"Cleavage energy: {cleavage:.3f} J/m^2")
print(f"Energy per face: {face_energy:.3f} J/m^2")
print(f"Bond energy per mole: {bond_J_mol/1000:.1f} kJ/mol")
print(f"Broken bonds in moles: {bonds_mol_m2:.4e} mol/m^2")
print(f"Input mass density (rough): {density_g_cm3:.1f} g/cm^3")
print(f"Input molar mass SiO2: {molar_mass_g:.2f} g/mol")
print(f"Si density: {si_nm3:.2f} per nm^3")
print(f"Bridge density: {bridge_nm3:.2f} per nm^3")
print(f"Model lattice edge a: {a_nm:.4f} nm")
print(f"Model Si-Si distance: {si_si_nm:.4f} nm")
for name, formula, counted in [
        ("(100)", cut_100, counted_100), ("(110)", cut_110, counted_110),
        ("(111) sparsest", cut_111, counted_111),
        ("random mean", cut_random, counted_dense)]:
    print(f"Cut {name}: formula {formula:.2f}, counted {counted:.2f} per nm^2")
    print(f"  its cleavage energy: {formula*bond_eV*EV_NM2:.2f} J/m^2")
print(f"Void test, solid fraction: {solid_fraction:.3f}")
print(f"Void test, formula: {solid_fraction*cut_random:.2f} per nm^2")
print(f"Void test, counted: {counted_porous:.2f} per nm^2")
print(f"Example porosity: {porosity:.2f}")
print(f"Porous random cut: {porous_cut:.2f} per nm^2")
print(f"Porous cleavage energy: {porous_cut*bond_eV*EV_NM2:.2f} J/m^2")
print(f"Input Young modulus (rough): {young_Pa/1e9:.0f} GPa")
print(f"Input Poisson ratio (rough): {poisson:.2f}")
print(f"Input film stress: {stress_Pa/1e6:.0f} MPa")
print(f"Input film thickness: {thickness_m*1e9:.0f} nm")
print(f"Stored film energy: {stored:.4f} J/m^2")
print(f"Stored / cleavage energy: {100*stored/cleavage:.2f} %")
print(f"Thickness where they are equal: {needed_thickness*1e6:.1f} um")
print(f"Restored bond fraction (illustrative): {restored_fraction:.2f}")
print(f"Strain cost per restored bond (illustrative): {strain_cost_eV:.1f} eV")
print(f"Rejoinable fraction by end count: {available:.3f}")
print(f"Net energy per broken bond: {net_bond_eV:.2f} eV")
print(f"Reconstructed cleavage energy: {reconstructed:.2f} J/m^2")
print(f"Reduction by reconstruction: {100*(1-reconstructed/cleavage):.1f} %")
print(f"Water reaction, change in Si-O bonds: {change_SiO:d}")
print(f"Water reaction, change in O-H bonds: {change_OH:d}")
print(f"Water needed, one per bond: {bonds_nm2:.1f} molecules per nm^2")
print(f"Measured dry fracture energy (rough): {measured_rough:.0f} J/m^2")
print(f"Rough excess over estimate: {measured_rough-cleavage:.1f} J/m^2")
print(f"Temperature: {temperature_K:.0f} K")
print(f"Thermal energy kT: {thermal_eV:.4f} eV")
print(f"kT / bond energy: {100*thermal_eV/bond_eV:.2f} %")
print("ALL CHECKS PASSED")
```

Output:

```
Input broken bonds: 8.0 per nm^2
Input bond energy: 4.50 eV
One eV/nm^2: 0.16022 J/m^2
Cleavage energy: 36.0 eV/nm^2
Cleavage energy: 5.768 J/m^2
Energy per face: 2.884 J/m^2
Bond energy per mole: 434.2 kJ/mol
Broken bonds in moles: 1.3284e-05 mol/m^2
Input mass density (rough): 2.2 g/cm^3
Input molar mass SiO2: 60.08 g/mol
Si density: 22.05 per nm^3
Bridge density: 44.10 per nm^3
Model lattice edge a: 0.7132 nm
Model Si-Si distance: 0.3088 nm
Cut (100): formula 7.86, counted 7.86 per nm^2
  its cleavage energy: 5.67 J/m^2
Cut (110): formula 5.56, counted 5.56 per nm^2
  its cleavage energy: 4.01 J/m^2
Cut (111) sparsest: formula 4.54, counted 4.54 per nm^2
  its cleavage energy: 3.27 J/m^2
Cut random mean: formula 6.81, counted 6.81 per nm^2
  its cleavage energy: 4.91 J/m^2
Void test, solid fraction: 0.676
Void test, formula: 4.60 per nm^2
Void test, counted: 4.62 per nm^2
Example porosity: 0.30
Porous random cut: 4.77 per nm^2
Porous cleavage energy: 3.44 J/m^2
Input Young modulus (rough): 72 GPa
Input Poisson ratio (rough): 0.17
Input film stress: 100 MPa
Input film thickness: 1000 nm
Stored film energy: 0.1153 J/m^2
Stored / cleavage energy: 2.00 %
Thickness where they are equal: 50.0 um
Restored bond fraction (illustrative): 0.50
Strain cost per restored bond (illustrative): 1.0 eV
Rejoinable fraction by end count: 0.975
Net energy per broken bond: 2.75 eV
Reconstructed cleavage energy: 3.52 J/m^2
Reduction by reconstruction: 38.9 %
Water reaction, change in Si-O bonds: 0
Water reaction, change in O-H bonds: 0
Water needed, one per bond: 8.0 molecules per nm^2
Measured dry fracture energy (rough): 8 J/m^2
Rough excess over estimate: 2.2 J/m^2
Temperature: 300 K
Thermal energy kT: 0.0259 eV
kT / bond energy: 0.57 %
ALL CHECKS PASSED
```
